# Adjoint Sensitivities of Terminal Current and Their Validation by Complex Step

**What scaling fixes**

Consider steady electron flow between two contacts through a buffer containing traps. Speeding up every electron by a factor \(a\) multiplies the current by \(a\). Multiplying all charge densities and the permittivity by \(b\) leaves the potential unchanged and multiplies the current by \(b\). These two facts constrain every correct list of sensitivities.

In atomic units, with electrostatic potential \(\psi\) and electron density \(n\), the model is
\[
\epsilon\psi''=-4\pi\Big(N_d-n-\sum_k N_kf_k\Big),\qquad \Gamma'=0,
\]
\[
\Gamma=\mu(n\psi'-kT\,n'),\qquad
\mu=\frac{\mu_0}{\sqrt{1+s^2}},\quad s=\frac{\mu_0\psi'}{v_s}.
\]
An electron has potential energy \(-\psi\), so \(\Gamma\) is its flux to the right and equals the current density \(J\) entering the right terminal. The contacts have density \(N_+\) and potentials \(0\) and \(V\). The donor density \(N_d\) is \(N_+\) in the contact layers and \(N_b\) in the buffer.

The traps are neutral when empty and negative when filled. Capture and emission balance gives
\[
c\,n(1-f_k)=c\,n_{1k}f_k,\quad
f_k=\frac{n}{n+n_{1k}},\quad n_{1k}=N_ce^{-E_k/kT}.
\]
The capture coefficient \(c\) cancels: within this model, steady current has zero sensitivity to it. The trap depth \(E_k\) includes any degeneracy factor. The model is one-dimensional and isothermal, uses Boltzmann statistics and omits holes. The last step requires a wide gap, darkness, no hole injection and traps that exchange electrons with the conduction band alone.

Replacing \((\mu_0,v_s)\) by \((a\mu_0,av_s)\) leaves \(s\) unchanged and multiplies \(\mu\) and \(\Gamma\) by \(a\). Multiplying \(\epsilon,N_+,N_b,N_c\) and all \(N_k\) by \(b\) is solved by the old \(\psi\) with \(n\to bn\): each \(f_k\) is unchanged and \(\Gamma\to b\Gamma\). Hence
\[
J=\epsilon v_s\,\Phi\!\left(\frac{\mu_0}{v_s},\frac{N_+}{\epsilon},\frac{N_b}{\epsilon},\frac{N_c}{\epsilon},\frac{N_k}{\epsilon}\right),
\]
at fixed depths, bias, temperature and geometry. Define \(S_q=\partial\ln J/\partial\ln q\). Differentiating the two scaling relations at \(a=b=1\) gives
\[
S_{\mu_0}+S_{v_s}=1,\qquad
S_\epsilon+S_{N_+}+S_{N_b}+S_{N_c}+\sum S_{N_k}=1,
\]
where the last sum covers every trap density at every position.

**The setting: how derivatives are obtained**

The user chooses between numerical derivatives, which need a step size, and analytic ones. Electronic-structure programs offer the same choice for response properties, where the Z-vector equation plays the part of the adjoint equation below. The analytic route needs the discrete equations in full.

On a mesh edge of length \(h\), take \(\psi'\) constant. The flux equation gives
\[
\frac{d}{dx}\left(ne^{-\psi/kT}\right)
=e^{-\psi/kT}\left(n'-\frac{n\psi'}{kT}\right)
=-\frac{\Gamma}{\mu kT}e^{-\psi/kT}.
\tag{1}
\]
Measure \(\psi\) from the left node and let \(\Delta=(\psi_R-\psi_L)/kT\). Integration gives
\[
n_Re^{-\Delta}-n_L=-\frac{\Gamma h}{\mu kT}\,\frac{1-e^{-\Delta}}{\Delta}.
\]
Solving for \(\Gamma\), and using \(B(x)=x/(e^x-1)\), yields the Scharfetter–Gummel flux
\[
\Gamma=\frac{\mu kT}{h}\left[n_LB(-\Delta)-n_RB(\Delta)\right].
\]

The unknowns are \(\psi_i\) and \(\eta_i=\ln n_i\), collected in \(u\). The residual \(R(u,p)\) has interior rows
\[
P_i=\frac{\epsilon}{h}(\psi_{i+1}-2\psi_i+\psi_{i-1})
+4\pi h\Big(N_{d,i}-n_i-\sum_kN_{k,i}f_{k,i}\Big),
\]
\[
C_i=\Gamma_{i+1/2}-\Gamma_{i-1/2},
\]
and contact rows \(\psi_0\), \(\psi_M-V\), \(\eta_0-\ln N_+\) and \(\eta_M-\ln N_+\). Contact conditions belong in \(R\) because they depend on parameters. The terminal current is the flux on the last edge.

**One transposed solve**

Let \(A=\partial R/\partial u\), and let subscripts denote partial derivatives. The solution satisfies \(R(u(p),p)=0\) for every nearby \(p\), so
\[
A\frac{du}{dp}+R_p=0,\qquad \frac{du}{dp}=-A^{-1}R_p .
\]
The chain rule gives
\[
\frac{dJ}{dp}=J_p+J_u\frac{du}{dp}=J_p-J_uA^{-1}R_p .
\]
The row vector \(J_uA^{-1}\) is the same for all parameters. Calling it \(\Lambda^T\),
\[
A^T\Lambda=J_u^T,\qquad
\frac{dJ}{dp}=J_p-\Lambda^TR_p .
\tag{2}
\]
One current therefore costs one transposed solve, however many parameters there are. Each extra parameter adds a local product. Several output currents need one solve each, so the forward equation for \(du/dp\) is preferable when outputs outnumber parameters.

The matrix entries follow by differentiation. Since \(f=1/(1+n_1e^{-\eta})\), one has \(\partial f/\partial\eta=f(1-f)\), and
\[
\frac{\partial P_i}{\partial\eta_i}=-4\pi h\Big[n_i+\sum_kN_{k,i}f_{k,i}(1-f_{k,i})\Big].
\]
The other Poisson entries are \(\epsilon/h\) for each neighbouring potential and \(-2\epsilon/h\) for the central one. For an edge flux,
\[
\frac{\partial\Gamma}{\partial\eta_L}=\frac{\mu kT}{h}n_LB(-\Delta),\qquad
\frac{\partial\Gamma}{\partial\eta_R}=-\frac{\mu kT}{h}n_RB(\Delta),
\]
\[
\frac{\partial\Gamma}{\partial\psi_R}
=-\frac{\mu}{h}\left[n_LB'(-\Delta)+n_RB'(\Delta)\right]
-\frac{\Gamma}{h}\frac{\mu_0s}{v_s(1+s^2)},
\]
and \(\partial\Gamma/\partial\psi_L=-\partial\Gamma/\partial\psi_R\), because only the potential difference enters. The last term is the mobility slope, from \(\ln\mu=\ln\mu_0-\tfrac12\ln(1+s^2)\).

For the parameters, \(\partial n_1/\partial E=-n_1/kT\) implies \(\partial f/\partial E=f(1-f)/kT\). Thus
\[
\frac{\partial P_i}{\partial N_{k,i}}=-4\pi hf_{k,i},\qquad
\frac{\partial P_i}{\partial E_k}=-\frac{4\pi h}{kT}N_{k,i}f_{k,i}(1-f_{k,i}).
\]
Since \(n_1\) contains \(N_c\) and \(E_k\) only as \(N_ce^{-E_k/kT}\), \(\partial P_i/\partial N_c=-(kT/N_c)\sum_k\partial P_i/\partial E_k\). The permittivity derivative is the second difference of \(\psi\) divided by \(h\). Doping derivatives are \(4\pi h\) times the fraction of the cell with that doping; \(N_+\) also gives \(-1/N_+\) in both density contact rows. Bias gives \(-1\) in its contact row. On each edge,
\[
\frac{\partial\Gamma}{\partial\mu_0}=\frac{\Gamma}{\mu_0(1+s^2)},\qquad
\frac{\partial\Gamma}{\partial v_s}=\frac{\Gamma s^2}{v_s(1+s^2)};
\]
their differences enter \(C_i\), and their last-edge values enter \(J_p\).

Equation (2) requires an invertible \(A\) and differentiable model functions. It fails at a voltage turning point, where \(A\) is singular, and at a kink between two branches of a mobility model. Logarithmic sensitivities also fail at \(J=0\).

**An inexpensive consistency check**

The steady flux can be read on any edge \(m\). Let \(\chi\) be one on the continuity rows between that edge and the terminal, and zero elsewhere. Summing \(C_i\) gives \(J_{\rm last}=J_m+\chi^TR\). Differentiation gives
\[
J_{u,\rm last}=J_{u,m}+\chi^TA,\qquad J_{p,\rm last}=J_{p,m}+\chi^TR_p .
\]
The first relation implies \(\Lambda_{\rm last}=\Lambda_m+\chi\). In (2) the two \(\chi^TR_p\) terms cancel, so the gradient is unchanged.

If an approximate matrix \(\tilde A\) replaces \(A\) while \(J_u\) stays correct, the cancellation fails and the two gradients differ by
\[
\chi^T(I-A\tilde A^{-1})R_p .
\]
Moving the reading edge can therefore reveal a faulty Jacobian at the cost of one more transposed solve. Agreement alone does not prove the Jacobian correct. Since \(I-A\tilde A^{-1}=(\tilde A-A)\tilde A^{-1}\) and \(\chi\) is zero on the Poisson rows, the difference vanishes for every error confined to those rows. It also vanishes when the same wrong edge-flux derivatives build both \(\tilde A\) and \(J_u\), because \(J_{u,\rm last}=J_{u,m}+\chi^T\tilde A\) then still holds.

The sum rules have blind spots too. At a solution \(\mu_0R_{\mu_0}+v_sR_{v_s}=0\), because this combination reproduces the continuity rows, which are zero. The velocity sum therefore equals one for any \(\Lambda\) and tests only the explicit derivatives. For the parameters \(q\) in the density sum, scaling gives \(\sum_q qR_q=-Az\), where \(z\) is one for every \(\eta_i\) and zero for every \(\psi_i\). An error confined to the potential columns leaves \(\tilde Az=Az\), so this sum also stays at one. The missing mobility slope considered below is such an error.

**Complex step and its trap**

For an analytic current and a small real step \(\delta\),
\[
J(p+i\delta)=J+i\delta J'-\frac{\delta^2}{2}J''-\frac{i\delta^3}{6}J'''+\cdots,
\]
\[
\frac{\operatorname{Im}J(p+i\delta)}{\delta}=J'-\frac{\delta^2}{6}J'''+\cdots .
\]
No nearly equal currents are subtracted, so \(\delta\) can be tiny. The central difference \([J(p+\delta)-J(p-\delta)]/2\delta\) has the leading error \(+\delta^2J'''/6\), of equal size and opposite sign, plus subtraction noise. Complex evaluation must avoid absolute values and complex conjugation in the model functions.

The imaginary part of the state must also be converged. Write the complex state as \(u+i\delta w\). To first order, the imaginary residual divided by \(\delta\) is \(Aw+R_p\). Updates with \(\tilde A\), starting from \(w_0=0\), are
\[
w_{j+1}=w_j-\tilde A^{-1}(Aw_j+R_p).
\]
The first gives \(w_1=-\tilde A^{-1}R_p\), and hence the derivative \(J_p-J_u\tilde A^{-1}R_p\). This is precisely the faulty adjoint result, so the two agree although both are wrong. The true response satisfies \(Aw_*=-R_p\), so subtracting it gives
\[
w_{j+1}-w_*=(I-\tilde A^{-1}A)(w_j-w_*).
\]
Repeated updates reach the correct response if the spectral radius of \(I-\tilde A^{-1}A\) is below one.

**A trap-filled buffer**

The example uses round model parameters at 300 K, where \(kT=0.02585\) eV. The device is 6000 Å long, with its buffer between 1000 and 5000 Å and a mesh spacing of 50 Å. The contact and buffer dopings are \(10^{-7}\) and \(10^{-9}\) Å\(^{-3}\). Traps 0.6 eV deep have density \(10^{-8}\) Å\(^{-3}\), and traps 0.3 eV deep have density \(5\times10^{-9}\) Å\(^{-3}\). The remaining inputs are in the numerical output.

At 0.5 V the current density is \(1.48\times10^{-13}\) \(e\,\mathrm{eV}/(\hbar\,\text{Å}^2)\), or 0.36 A/cm². There are 171 parameters: nine global ones and two trap densities at each of 81 buffer nodes. One adjoint solve gives all their derivatives. Central differences would need 342 nonlinear solutions.

The largest logarithmic sensitivities are \(-10.2\) for a uniform change of deep-trap density and \(+9.2\) for permittivity. The mobility sum is \(0.991+0.009=1.000\). The density sum is
\[
9.240+1.409+1.016+0.436-10.161-0.939=1.001,
\]
which is one within the rounding of the terms.

Raising the deep-trap density by 1% should change \(\ln J\) by \(0.01(-10.16)=-0.1016\). Solving the device again gives \(-0.1027\). The remainder grows by a factor 4.02 when the change is doubled, as a second-order term should.

**The barrier-limited case**

Integrating (1) across the whole device, with equal contact densities, gives
\[
J=\frac{kT\,N_+(1-e^{-V/kT})}{\int e^{-\psi/kT}\mu^{-1}\,dx}.
\]
The integral is dominated by the minimum of \(\psi\), which is the top of the electron barrier. Here it lies at the mesh node at 2350 Å (about 2340 Å between nodes) and is 0.255 eV high, about ten \(kT\). The field vanishes there, so \(\mu\approx\mu_0\); this explains why \(S_{\mu_0}\) is close to one and \(S_{v_s}\) is small.

For a sharp barrier, \(\delta\ln J\approx\delta\psi(x_m)/kT\). Treat the contacts as rigid and all other charge as fixed. With \(y\) measured from the left edge of a buffer of length \(L_b\), added traps obey \(\delta\psi''=4\pi f\,\delta N/\epsilon\), with \(\delta\psi=0\) at both edges. The solution of this linear problem gives
\[
K(y)\equiv\frac{\delta\ln J}{\delta N(y)}
\approx-\frac{4\pi f}{\epsilon kT}\,
\frac{y_<(L_b-y_>)}{L_b},
\]
where \(y_<\) and \(y_>\) are the smaller and larger of \(y\) and \(y_m\). On the mesh, \(K_i=(1/h)\,\partial\ln J/\partial N_i\). Dividing by \(h\) removes the trivial dependence on cell size.

In eV and Å, \(4\pi\) becomes \(4\pi e^2=181\) eV Å, so the prefactor for filled traps is \(181/(9\times0.02585)=778\) Å. With \(y_m=1350\) Å and \(L_b=4000\) Å, the magnitudes for deep traps are:

| \(x\) (Å) | limit (\(10^5\) Å²) | adjoint (\(10^5\) Å²) |
|---|---|---|
| 1500 | 2.6 | 1.7 |
| 2000 | 5.2 | 3.2 |
| 3000 | 5.2 | 4.0 |
| 4000 | 2.6 | 2.2 |
| 4500 | 1.3 | 1.3 |

The limit is too large mainly on the source side. There the quasi-Fermi level is nearly flat, and a lower potential empties some shallow traps, which opposes the change. At 2000 Å their occupancy is 0.27, and the corresponding screening length is
\[
\left[778\times5\times10^{-9}\times0.27\times0.73\right]^{-1/2}\approx1100\ \text{Å}.
\]
This is shorter than the buffer, so neglecting the response is not justified there. Holding the shallow occupancies fixed in the Jacobian raises the magnitude from 3.2 to about 5.5 at 2000 Å and from 1.3 to 2.0 at 4500 Å, so screening lowers the kernel throughout the buffer. The response of the contacts raises it by about 0.8 at every tabulated point, and the barrier width matters little. The agreement at 4500 Å is therefore a cancellation of two neglected effects.

The same limit gives \(\partial\ln J/\partial V\approx y_m/(L_bkT)=13\) eV\(^{-1}\), with \(V\) expressed as an energy, against the computed 9.2 eV\(^{-1}\). At a given node, the kernels of the two traps have the ratio of their occupancies, because their residual derivatives differ only by \(f\). A small change in the density of nearly empty traps therefore matters little compared with the same change for filled traps at that node. The depth of nearly empty traps can still matter: at each node the logarithmic sensitivity to depth is that to density times \((1-f)E/kT\), about 11 for nearly empty shallow traps.

**Choosing the method and step**

The adjoint and converged complex-step gradients differ by at most \(3.3\times10^{-10}\) of the largest global logarithmic sensitivity. For nodal densities the gap is \(6\times10^{-12}\) of the largest nodal value. These comparisons used a relative step of \(10^{-20}\).

For shallow-trap depth, central differences have these relative errors against the complex-step derivative:

- relative step \(10^{-2}\): \(2.7\times10^{-5}\)
- \(10^{-4}\): \(8.6\times10^{-8}\)
- \(10^{-6}\): \(9.5\times10^{-5}\)
- \(10^{-8}\): \(1.2\times10^{-2}\)

The first error is truncation: a complex step of the same size has an error of the same magnitude. The growth at small steps is noise. It comes from rounding of the state stored next to the terminal. Double precision rounds \(\eta\approx-18\) by up to \(1.8\times10^{-15}\) and \(\psi/kT\approx19\) by about the same amount; removing only one of the two leaves the noise essentially unchanged. One edge-flux term there exceeds \(J\) by the factor
\[
\frac{\mu_0kTN_+}{hJ}=\frac{1000\times0.02585\times10^{-7}}{50\times1.48\times10^{-13}}
\approx3.5\times10^5,
\]
so the rounding can shift \(J\) by about \(6\times10^{-10}\) of itself. Dividing by \(|S_E|=5.0\) and a step of \(10^{-6}\) predicts an error near \(10^{-4}\), as found.

For relative step \(r\), truncation and the noise estimate together suggest an error of up to about \(0.27r^2+10^{-10}/r\). The measured error at \(r=10^{-4}\) is about a tenth of this, which is possible because rounding errors vary in sign and size. Setting the derivative of the estimate to zero gives \(r=(10^{-10}/0.54)^{1/3}\approx6\times10^{-4}\). For this parameter, steps between \(10^{-4}\) and \(10^{-2}\) are sound. The estimate applies to the current read on the last edge. Near the barrier top the two flux terms do not nearly cancel; reading the current there lowers the noise by about four orders of magnitude, and the error at \(r=10^{-6}\) falls to a few times \(10^{-9}\). Other devices and reading edges need their own noise estimate.

The mesh limits accuracy much more. Refining from 100 to 50 Å changes the current by 1.9%, and from 50 to 25 Å by 0.48%, both relative to the finest result. The deep-trap kernel changes by 0.29% and 0.07% in norm. On much finer meshes the global sensitivities quoted above shift by up to about 0.012: \(S_\epsilon\) to 9.252, \(S_{N_+}\) to 1.406 and the deep-trap value to \(-10.172\). The case for the adjoint here is its cost, since a well-chosen difference step is already accurate enough.

Omitting the mobility slope illustrates the false check. For bias, the faulty adjoint and one complex update both give \(S_V=4.6194\); converged updates give 4.6148. The error is only 0.1%, and the spectral radius is \(3.6\times10^{-4}\). Moving the reading edge to mid-device changes the faulty global sensitivities by up to 0.016, but the correct gradient by no more than \(3\times10^{-9}\). This exposure relies on \(J_u\) keeping the slope. If the slope is dropped from both \(A\) and \(J_u\), \(S_V\) is still 4.6194, yet moving the edge changes nothing beyond rounding and the density sum stays at one.

This leads to a practical order of work:

1. Converge the real state and compute the adjoint gradient with the complete Jacobian.
2. Move the reading edge and check the density sum, which can detect different Jacobian errors; both can pass for an error shared by \(A\) and \(J_u\), so step 3 is still needed. Use the velocity sum to check the explicit derivatives.
3. Compare selected parameters with complex steps, continuing until the imaginary residual has converged.
4. If complex arithmetic is unavailable, scan central-difference steps and use the plateau.
5. Refine the mesh before interpreting small differences between sensitivities.

**Relation to real devices**

The permittivity, band density of states and saturation velocity are of the order found in gallium nitride. The mobility is several times below that of good lightly doped material, and the trap density is low for a deliberately compensated buffer. The bias is far below power-device operating voltages. Real traps also have uncertain or distributed depths. With \(\partial\ln J/\partial E=-16.8\) eV\(^{-1}\), a shallow level deeper by 0.05 eV changes \(\ln J\) by about \(-0.84\), or the current by a factor near 0.4 in this linear estimate. Hole exchange, slow trap emission and two-dimensional leakage paths can matter as well; this model cannot say by how much.

## Computed values

```
temperature: 300 K
thermal energy: 0.025852 eV
device length: 6000 angstrom
mesh spacing: 50 angstrom
buffer from 1000 to 5000 angstrom
low-field mobility: 1000 e angstrom^2/hbar; dlnJ/dln = 0.990798
saturation velocity: 1 eV angstrom/hbar; dlnJ/dln = 0.00920236
permittivity: 9 ; dlnJ/dln = 9.23951
contact doping: 1e-07 angstrom^-3; dlnJ/dln = 1.40898
buffer doping: 1e-09 angstrom^-3; dlnJ/dln = 1.01629
band density of states: 2e-06 angstrom^-3; dlnJ/dln = 0.435759
deep trap depth: 0.6 eV; dlnJ/dln = -0.034559
shallow trap depth: 0.3 eV; dlnJ/dln = -5.03949
bias: 0.5 eV (e times bias); dlnJ/dln = 4.61485
deep trap density: 1e-08 angstrom^-3
shallow trap density: 5e-09 angstrom^-3
state unknowns: 242  parameters: 171
terminal current density: 1.47587e-13 e eV/(hbar angstrom^2)
terminal current density converted: 0.359247 A/cm^2
dlnJ/d(shallow depth): -16.7983 eV^-1
dlnJ/d(e times bias): 9.22969 eV^-1
dlnJ/dln(all deep densities): -10.1614
dlnJ/dln(all shallow densities): -0.939117
barrier top position: 2350 angstrom
barrier height from left contact: 0.254998 eV
largest deep-kernel magnitude at: 2600 angstrom
x (angstrom), deep f, shallow f, deep K, shallow K (angstrom^2)
1500, 1.00000, 0.83086, -1.7164e+05, -1.4261e+05
2000, 0.99998, 0.27084, -3.2082e+05, -86892
3000, 0.99983, 0.05106, -3.9561e+05, -20205
4000, 0.99965, 0.02564, -2.2126e+05, -5674.8
4500, 0.99979, 0.04249, -1.2918e+05, -5490.4
adjoint/complex gap, global, relative to largest: 3.24093e-10
adjoint/complex gap, nodal, relative to largest: 5.82755e-12
velocity scaling sum: 1
density scaling sum: 1
largest gradient change on moving edge: 2.79982e-09
central difference step 1e-02: relative error 2.712e-05
central difference step 1e-04: relative error 8.561e-08
central difference step 1e-06: relative error 9.491e-05
central difference step 1e-08: relative error 1.203e-02
central difference step 1e-10: relative error 5.731e-01
complex step 1e-2 and 1e-3: relative errors 2.704e-05, 2.708e-07
parameter most harmed by missing mobility slope: bias
its dlnJ/dln: faulty adjoint 4.619385, one update 4.619385, converged 4.614846
faulty iteration spectral radius: 0.000361581
faulty gradient change on moving edge: 0.0160063
deep density +1%: linear dlnJ -0.101614, re-solved -0.10272
remainder ratio, +2% over +1%: 4.01968
current mesh gaps, 100-50 and 50-25 angstrom: 1.939e-02, 4.755e-03
kernel mesh gaps, 100-50 and 50-25 angstrom: 2.940e-03, 7.275e-04
```
